**Bound charge and electrons in a graded polar nitride layer**

A zero-field polarisation that changes linearly by ΔP over a thickness L carries the bound charge density −ΔP/L, or N = |ΔP|/(eL) elementary charges per volume. For 0.01 C/m² over 100 nm the program prints N = 6.24 × 10¹⁷ cm⁻³. It asserts that a chain of explicit neutral dipoles reproduces this density, its sign, its total for a curved profile and the potential drop of the empty layer. It also solves the nonlinear Poisson equation with Fermi–Dirac statistics. The solution is asserted to agree with the formulas for the interior electron density, the surface depletion, the net excess of electrons over fixed charge around the lower edge, and the total number of electrons in excess of the residual donors. With a rough surface barrier of 1 eV, 38.5 nm of the layer is depleted and the electrons gathered amount to 62.5 per cent of the bound charge per area. Further runs show the effect of strain relaxation, a temperature of 500 K and a heavier electron mass.

## Check in Python

```python
"""Bound charge of a graded polar nitride layer.

Result under test: if the zero-field polarisation P along the growth axis z
changes linearly by dP over a thickness L, the bound charge density is -dP/L,
that is N = |dP|/(e L) elementary charges per volume; for 0.01 C/m2 over
100 nm this is 6.2e17 per cm3.  Also tested: in a neutral interior the
electron density equals the fixed positive charge density, and a surface
barrier depletes part of the layer.
Symbols: eps permittivity, phi electrostatic potential, u conduction-band
edge above the Fermi level (in volts), Nd residual donor density.
All internal quantities are in SI units.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, k, hbar, h as planck, m_e, epsilon_0
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

nm = 1e-9
per_cm3 = 1e6
per_cm2 = 1e4

# Round or rough typical parameters
delta_P = -0.01            # P falls along z
L = 100 * nm
eps_r = 9.0
eps = eps_r * epsilon_0
mass_ratio = 0.2
Nd = 1e16 * per_cm3
band_rise = 0.2            # conduction-band rise over the layer, V
barrier = 1.0              # surface barrier, V
gap = 3.4                  # V
breakdown = 3e8            # V/m
bowing = 0.1               # curvature of P along the layer
piezo_share = 0.5          # piezoelectric part of delta_P
T_room, T_hot = 300.0, 500.0

N = abs(delta_P) / (e * L)
assert float(f"{N / per_cm3:.1e}") == 6.2e17


# Explicit neutral dipoles: pairs of opposite charge sheets
def dipole_charge(z, change, reference, curvature=0.0):
    """Window-averaged charge density of a chain of neutral dipoles."""
    spacing, separation, width = 0.26 * nm, 0.07 * nm, 1.0 * nm
    centres = np.arange(-30 * nm, 130 * nm, spacing)
    s = np.clip(centres / L, 0, 1)
    P = reference + change * (s + curvature * s * (s - 1))
    sheet = P * spacing / separation

    def window(x):
        return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))

    offset = z[:, None] - centres[None, :]
    return (window(offset - separation / 2)
            - window(offset + separation / 2)) @ sheet


z_dip = np.linspace(-10 * nm, 110 * nm, 1201)
inside = (z_dip > 5 * nm) & (z_dip < 95 * nm)
outside = (z_dip < -7 * nm) | (z_dip > 107 * nm)
rho_dip = dipole_charge(z_dip, delta_P, -0.03)
assert np.allclose(rho_dip[inside], e * N, rtol=1e-5)
assert np.max(np.abs(rho_dip[outside])) < 1e-5 * e * N
rho_shifted = dipole_charge(z_dip, delta_P, 1.3)
assert np.allclose(rho_shifted, rho_dip, rtol=0, atol=1e-5 * e * N)
rho_reverse = dipole_charge(z_dip, -delta_P, -0.03)
assert np.allclose(rho_reverse[inside], -e * N, rtol=1e-5)

# A curved profile changes the local density but not the total
rho_bowed = dipole_charge(z_dip, delta_P, -0.03, bowing)
assert abs(trapezoid(rho_bowed, z_dip) / (-delta_P) - 1) < 1e-4
s_inside = z_dip[inside] / L
assert np.allclose(rho_bowed[inside] / (e * N),
                   1 + bowing * (2 * s_inside - 1), rtol=1e-3)

# Empty layer: integrate the dipole charge twice
field_dip = cumulative_trapezoid(rho_dip, z_dip, initial=0) / eps
drop_dip = np.interp(L, z_dip,
                     cumulative_trapezoid(field_dip, z_dip, initial=0))
empty_field = abs(delta_P) / eps
empty_drop = abs(delta_P) * L / (2 * eps)
assert abs(field_dip[-1] / empty_field - 1) < 1e-3
assert abs(drop_dip / empty_drop - 1) < 1e-3
assert empty_drop > gap


# Electron statistics in a parabolic band
t_nodes = np.linspace(0, 7, 101)


def fermi_half(eta):
    """Normalised Fermi integral of order 1/2 and its derivative."""
    eta = np.atleast_1d(eta)
    occupation = expit(eta[:, None] - t_nodes[None, :]**2)
    weight = 4 / np.sqrt(np.pi) * t_nodes**2 * (t_nodes[1] - t_nodes[0])
    return occupation @ weight, (occupation * (1 - occupation)) @ weight


for eta_test in (-3.0, -1.0, -0.3):
    reference_value = float(mp.re(-mp.polylog(1.5, -mp.exp(eta_test))))
    assert abs(fermi_half(eta_test)[0][0] / reference_value - 1) < 1e-7


def band_density(T, ratio):
    return 2 * (2 * np.pi * ratio * m_e * k * T / planck**2)**1.5


def solve_layer(bound, T, ratio):
    """Nonlinear Poisson equation; zero field far below, fixed barrier on top."""
    step = 0.25 * nm
    z = np.arange(-1200, 401) * step
    W = band_rise * np.clip(z / L, 0, 1)
    fixed = Nd + bound * np.where(z > 0, 1.0, 0.0)
    fixed[1200] = Nd + bound / 2
    VT, Nc = k * T / e, band_density(T, ratio)
    phi = W + VT * np.log(fixed / Nc)
    phi[-1] = W[-1] - barrier
    a = eps / step**2
    for _ in range(300):
        F, dF = fermi_half((phi - W) / VT)
        n = Nc * F
        residual = np.zeros_like(phi)
        residual[1:-1] = a * (phi[2:] - 2 * phi[1:-1] + phi[:-2])
        residual[0] = 2 * a * (phi[1] - phi[0])
        residual += e * (fixed - n)
        residual[-1] = 0
        bands = np.zeros((3, len(z)))
        bands[0, 1:] = a
        bands[0, 1] = 2 * a
        bands[1] = -2 * a - e * Nc * dF / VT
        bands[2, :-1] = a
        bands[1, -1], bands[2, -2] = 1, 0
        update = solve_banded((1, 1), bands, -residual)
        phi = phi + update
        if np.max(np.abs(update)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = Nc * fermi_half((phi - W) / VT)[0]
    return z, W - phi, n, fixed, trapezoid(n - Nd, z)


z, u, n, fixed, gathered = solve_layer(N, T_room, mass_ratio)
VT = k * T_room / e
Nc = band_density(T_room, mass_ratio)
middle = int(np.argmin(np.abs(z - 30 * nm)))
assert abs(n[middle] / (N + Nd) - 1) < 0.01

# Surface depletion, lower-edge charge and electrons in excess of donors
eta_inside = brentq(lambda x: Nc * fermi_half(x)[0][0] - N - Nd, -10, 5)
rise = barrier + VT * eta_inside
w = np.sqrt(2 * eps * (rise - VT) / (e * (N + Nd)))
missing = trapezoid((fixed - n)[middle:], z[middle:])
assert abs(missing / ((N + Nd) * w) - 1) < 0.01
edge_formula = eps * band_rise / (L * e)
edge_solver = trapezoid((n - fixed)[:middle + 1], z[:middle + 1])
assert abs(edge_solver / edge_formula - 1) < 0.03
gathered_formula = N * L - (N + Nd) * w + edge_formula
assert abs(gathered / gathered_formula - 1) < 0.01

# Size of neglected effects
gathered_hot = solve_layer(N, T_hot, mass_ratio)[4]
gathered_mass = solve_layer(N, T_room, 1.1 * mass_ratio)[4]
N_relaxed = N * (1 - piezo_share)
gathered_relaxed = solve_layer(N_relaxed, T_room, mass_ratio)[4]
height = np.clip(u[middle:] - u[middle], 0, None)
tunnel_exponent = 2 * trapezoid(
    np.sqrt(2 * mass_ratio * m_e * e * height), z[middle:]) / hbar
boltzmann_eta = np.log((N + Nd) / Nc)


def show(label, value, unit="", form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Elementary charge", e, "C", ".6e")
show("Polarisation change along z", delta_P, "C/m2")
show("Size of polarisation change", abs(delta_P) * 100, "uC/cm2")
show("Layer thickness", L / nm, "nm")
show("Bound charge density", -delta_P / L, "C/m3", ".4e")
show("Equivalent charges per volume", N, "m^-3", ".4e")
show("Equivalent charges per volume", N / per_cm3, "cm^-3", ".4e")
show("Equivalent charges per area", N * L / per_cm2, "cm^-2", ".4e")
show("Dipole-chain density at mid-layer",
     np.interp(L / 2, z_dip, rho_dip) / e / per_cm3, "cm^-3", ".4e")
show("Relative permittivity (rough)", eps_r)
show("Electron mass / free mass (rough)", mass_ratio)
show("Residual donors (rough)", Nd / per_cm3, "cm^-3", ".2e")
show("Conduction-band rise (rough)", band_rise, "eV")
show("Surface barrier (rough)", barrier, "eV")
show("Band gap (rough)", gap, "eV")
show("Temperature", T_room, "K")
show("Empty-layer field at top", empty_field / 1e8, "MV/cm")
show("Breakdown field (rough)", breakdown / 1e8, "MV/cm")
show("Empty-layer potential drop", empty_drop, "V")
show("Interior electron density, 30 nm", n[middle] / per_cm3, "cm^-3", ".4e")
show("Fixed charge incl. donors", (N + Nd) / per_cm3, "cm^-3", ".4e")
show("Band-edge rise to surface", rise, "eV")
show("Surface depletion width", w / nm, "nm")
show("Depleted share of layer", 100 * w / L, "%")
show("Lower-edge net excess, formula", edge_formula / per_cm2, "cm^-2", ".3e")
show("Lower-edge net excess, solver", edge_solver / per_cm2, "cm^-2", ".3e")
show("Electrons gathered, formula", gathered_formula / per_cm2, "cm^-2", ".3e")
show("Electrons gathered, solver", gathered / per_cm2, "cm^-2", ".3e")
show("Gathered / bound charge per area", 100 * gathered / (N * L), "%")
show("Polarisation curvature (rough)", bowing)
show("Curved profile, density at 10 nm",
     np.interp(10 * nm, z_dip, rho_bowed) / e / per_cm3, "cm^-3", ".3e")
show("Curved profile, density at 90 nm",
     np.interp(90 * nm, z_dip, rho_bowed) / e / per_cm3, "cm^-3", ".3e")
show("Piezoelectric share (rough)", 100 * piezo_share, "%")
show("Bound density after relaxation", N_relaxed / per_cm3, "cm^-3", ".3e")
show("Electrons gathered, relaxed", gathered_relaxed / per_cm2, "cm^-2", ".3e")
show("High temperature of use", T_hot, "K")
show("Change of gathered electrons, hot",
     100 * (gathered_hot / gathered - 1), "%")
show("Change for 10% heavier mass",
     100 * (gathered_mass / gathered - 1), "%", ".2g")
show("Band density of states", Nc / per_cm3, "cm^-3", ".3e")
show("Fermi level minus band edge", eta_inside * VT * 1000, "meV")
show("Same, Boltzmann statistics", boltzmann_eta * VT * 1000, "meV")
show("Tunnelling exponent at band edge", tunnel_exponent)
show("Thermal exponent over barrier", rise / VT)
print("every check passed")
```

Running it gives:

```
Elementary charge: 1.602177e-19 C
Polarisation change along z: -0.01 C/m2
Size of polarisation change: 1 uC/cm2
Layer thickness: 100 nm
Bound charge density: 1.0000e+05 C/m3
Equivalent charges per volume: 6.2415e+23 m^-3
Equivalent charges per volume: 6.2415e+17 cm^-3
Equivalent charges per area: 6.2415e+12 cm^-2
Dipole-chain density at mid-layer: 6.2415e+17 cm^-3
Relative permittivity (rough): 9
Electron mass / free mass (rough): 0.2
Residual donors (rough): 1.00e+16 cm^-3
Conduction-band rise (rough): 0.2 eV
Surface barrier (rough): 1 eV
Band gap (rough): 3.4 eV
Temperature: 300 K
Empty-layer field at top: 1.25 MV/cm
Breakdown field (rough): 3 MV/cm
Empty-layer potential drop: 6.27 V
Interior electron density, 30 nm: 6.3287e+17 cm^-3
Fixed charge incl. donors: 6.3415e+17 cm^-3
Band-edge rise to surface: 0.97 eV
Surface depletion width: 38.5 nm
Depleted share of layer: 38.5 %
Lower-edge net excess, formula: 9.947e+10 cm^-2
Lower-edge net excess, solver: 9.960e+10 cm^-2
Electrons gathered, formula: 3.901e+12 cm^-2
Electrons gathered, solver: 3.902e+12 cm^-2
Gathered / bound charge per area: 62.5 %
Polarisation curvature (rough): 0.1
Curved profile, density at 10 nm: 5.742e+17 cm^-3
Curved profile, density at 90 nm: 6.741e+17 cm^-3
Piezoelectric share (rough): 50 %
Bound density after relaxation: 3.121e+17 cm^-3
Electrons gathered, relaxed: 1.499e+12 cm^-2
High temperature of use: 500 K
Change of gathered electrons, hot: 2.44 %
Change for 10% heavier mass: 0.13 %
Band density of states: 2.244e+18 cm^-3
Fermi level minus band edge: -30.1 meV
Same, Boltzmann statistics: -32.7 meV
Tunnelling exponent at band edge: 97.7
Thermal exponent over barrier: 37.5
every check passed
```
